\section{The argument under comment}

The manuscript reasons as follows. Shielding, dipolar and quadrupolar couplings are described by second-rank tensors. Rotation about an axis at angle $\theta$ to the field multiplies a second-rank quantity by $P_2(\cos\theta)$, which vanishes at the magic angle. A powder spun fast enough at this angle should therefore show no anisotropic broadening, and any width that remains should be blamed on insufficient speed. Quadrupolar nuclei and samples with anisotropic magnetic susceptibility are said to be covered by the same reasoning.

The statement about rotation is correct. The difficulty lies in passing from the interaction to the shift. An interaction may be a second-rank tensor while the shift it causes contains a product of two such tensors. The question is then which ranks the shift contains, and what spinning does to each.

\section{What spinning averages}

Let $f(\mathbf n)$ be the shift of one nucleus when the field lies along the unit vector $\mathbf n$, expressed in axes fixed to the sample. Write $f=\sum_l f_l$, where $f_l$ is a combination of spherical harmonics of rank $l$. In these axes, spinning carries $\mathbf n$ around a cone of half-angle $\theta$ about the rotor axis $\mathbf u$.

Take $\mathbf u$ as polar axis, so that $f_l=\sum_m c_mY_{lm}(\theta,\varphi)$. The average over $\varphi$ keeps only $m=0$, and $Y_{l0}$ is proportional to $P_l(\cos\theta)$. The constant of proportionality follows from the point $\mathbf n=\mathbf u$, where $P_l(1)=1$ and the terms with $m\neq0$ vanish. Hence
\begin{equation}
\langle f_l\rangle=P_l(\cos\theta)\,f_l(\mathbf u).
\label{eq:scaling}
\end{equation}
At the magic angle $\cos^2\theta=1/3$, so that $P_0=1$, $P_2=0$ and
\begin{equation}
P_4=\frac{35\cos^4\theta-30\cos^2\theta+3}{8}
=\frac18\left(\frac{35}{9}-10+3\right)=-\frac{7}{18}.
\end{equation}

The spinning rate $\nu_r$ does not appear in (\ref{eq:scaling}). Its role is different. If the shift oscillates with amplitude $\delta\nu$ during a turn, the phase of the signal oscillates by an amount of order $\delta\nu/\nu_r$. Sidebands therefore fade when $\nu_r\gg\delta\nu$, and a line at the averaged shift remains. The use of an instantaneous shift $f(\mathbf n)$ also requires $\nu_r$ to be small compared with the Larmor frequency $\nu_0$. ``Infinitely fast'' can only mean fast within this window.

For a shift linear in a traceless symmetric tensor, $f=\mathbf n\cdot\mathsf A\cdot\mathbf n$, the manuscript's conclusion holds: $f$ is purely of rank 2 and its average vanishes.

\section{The second-order quadrupole shift}

\subsection{Perturbation theory}

Consider a half-integer spin $I$ with
\begin{equation}
H/h=\nu_0I_z+\mathbf I\cdot\mathsf Q\cdot\mathbf I ,
\end{equation}
where $z$ is along $\mathbf n$ and $\mathsf Q$ is symmetric and traceless, with elements much smaller than $\nu_0$. Its largest principal value is $a=C_Q/[2I(2I-1)]$, where $C_Q$ is the quadrupole coupling constant. Define
\begin{equation}
A_1=Q_{xz}-iQ_{yz},\qquad A_2=Q_{xx}-Q_{yy}-2iQ_{xy}.
\end{equation}
Substitute $I_x=(I_++I_-)/2$ and $I_y=(I_+-I_-)/2i$, and use $Q_{xx}+Q_{yy}=-Q_{zz}$:
\begin{align}
\mathbf I\cdot\mathsf Q\cdot\mathbf I={}&\tfrac12Q_{zz}(3I_z^2-\mathbf I^2)
+\tfrac12\left[A_1(I_+I_z+I_zI_+)+\text{h.c.}\right]\nonumber\\
&+\tfrac14\left[A_2I_+^2+\text{h.c.}\right].
\end{align}

The first term depends on $m^2$ and shifts the levels $m=\pm\frac12$ equally. The central transition between them thus has no first-order quadrupole shift. In second order, level $m$ moves by $\sum_k|V_{km}|^2/[\nu_0(m-k)]$. With $c=I(I+1)$, the squared elements from $m=\frac12$ are
\begin{align}
k=\tfrac32:&\quad |A_1|^2(c-\tfrac34), &
k=-\tfrac12:&\quad 0,\nonumber\\
k=\tfrac52:&\quad \tfrac1{16}|A_2|^2(c-\tfrac34)(c-\tfrac{15}4), &
k=-\tfrac32:&\quad \tfrac1{16}|A_2|^2(c+\tfrac14)(c-\tfrac34).
\end{align}
The element to $k=-\frac12$ vanishes because $I_-I_z+I_zI_-$ gives the factor $2m-1=0$. The values of $m-k$ for the other three are $-1$, $-2$ and $+2$, so that
\begin{align}
E^{(2)}_{1/2}&=\frac{c-\frac34}{\nu_0}\left[-|A_1|^2
+\frac{|A_2|^2}{16}\,\frac{(c+\frac14)-(c-\frac{15}4)}{2}\right]\nonumber\\
&=\frac{c-\frac34}{\nu_0}\left[-|A_1|^2+\frac{|A_2|^2}{8}\right].
\end{align}
Reversing the signs of $m$ and $k$ preserves the squared elements and reverses the denominators, so $E^{(2)}_{-1/2}=-E^{(2)}_{1/2}$. The central transition is shifted by the difference,
\begin{equation}
\nu^{(2)}=K\left[\tfrac14|A_2|^2-2|A_1|^2\right],\qquad
K=\frac{I(I+1)-\frac34}{\nu_0}.
\label{eq:pt}
\end{equation}

\subsection{Ranks of the shift}

To display the dependence on $\mathbf n$, define
\begin{equation}
q=\mathbf n\cdot\mathsf Q\cdot\mathbf n,\qquad
s=\mathbf n\cdot\mathsf Q^2\cdot\mathbf n,\qquad
T=\operatorname{Tr}\mathsf Q^2 .
\end{equation}
Since $q=Q_{zz}$ and $s=q^2+Q_{xz}^2+Q_{yz}^2$, we have $|A_1|^2=s-q^2$. The transverse block gives
\begin{equation}
B\equiv Q_{xx}^2+Q_{yy}^2+2Q_{xy}^2=T-2(s-q^2)-q^2=T-2s+q^2,
\end{equation}
and therefore
\begin{equation}
|A_2|^2=(Q_{xx}-Q_{yy})^2+4Q_{xy}^2=2B-(Q_{xx}+Q_{yy})^2=2T-4s+q^2 .
\end{equation}
Equation (\ref{eq:pt}) becomes
\begin{equation}
\nu^{(2)}=K\left[\tfrac12T-3s+\tfrac94q^2\right].
\label{eq:cov}
\end{equation}
The term $q^2$ contains four factors of $\mathbf n$ and can carry rank 4.

To isolate that rank, replace $\mathbf n$ by a vector $\mathbf x$ of length $r$ in $q$ and $s$. A homogeneous polynomial of degree $l$ with zero Laplacian is purely of rank $l$. Because $\mathsf Q$ is traceless, $\nabla^2q=0$, and
\begin{equation}
\nabla^2q^2=2|\nabla q|^2=8s,\qquad
\nabla^2(r^2s)=14s+2Tr^2,\qquad \nabla^2r^4=20r^2 .
\end{equation}
The Laplacian of $q^2+\alpha r^2s+\beta' r^4T$ vanishes if $8+14\alpha=0$ and $2\alpha+20\beta'=0$, hence $\alpha=-4/7$ and $\beta'=2/35$. On the unit sphere the rank-4 part of $q^2$ is
\begin{equation}
W_4(\mathbf n)=q^2-\tfrac47s+\tfrac2{35}T .
\end{equation}
Likewise $s-T/3$ is purely of rank 2, because $\nabla^2(s-r^2T/3)=2T-2T=0$. Thus $q^2=W_4+\frac47(s-\frac13T)+\frac2{15}T$, and insertion in (\ref{eq:cov}) gives
\begin{equation}
\nu^{(2)}=K\left[-\tfrac15T-\tfrac{12}7\left(s-\tfrac13T\right)+\tfrac94W_4(\mathbf n)\right].
\end{equation}
The constant is $\frac12-1+\frac94\cdot\frac2{15}=-\frac15$, and the rank-2 coefficient is $-3+\frac94\cdot\frac47=-\frac{12}7$. Applying (\ref{eq:scaling}) at the magic angle yields
\begin{equation}
\nu_{\rm MAS}=K\left[-\tfrac15T-\tfrac78W_4(\mathbf u)\right].
\label{eq:mas}
\end{equation}
The rank-0 term displaces every crystallite equally. The rank-4 term depends on how the crystallite sits in the rotor, and it broadens the powder line.

No other single angle cures this. $P_4$ vanishes at $30.56^\circ$ and $70.12^\circ$, where $P_2$ is $0.61$ and $-0.33$, so the rank-2 part returns.

\subsection{Size of the residual width}

Let $\mathsf Q$ be axial, with principal values $a(-\frac12,-\frac12,1)$, and let its axis make an angle $\beta$ with $\mathbf u$. Then $T=\frac32a^2$. By symmetry $W_4$ is proportional to $P_4(\cos\beta)$, and its value at $\beta=0$ is $a^2(1-\frac47+\frac3{35})=\frac{18}{35}a^2$. Hence
\begin{equation}
\nu_{\rm MAS}=Ka^2\left[-\tfrac3{10}-\tfrac9{20}P_4(\cos\beta)\right].
\label{eq:axial}
\end{equation}
$P_4$ has its maximum, 1, at $\beta=0$ and its minimum, $-3/7$, at $\cos^2\beta=3/7$. The spun powder pattern has full width $\frac9{20}\cdot\frac{10}7Ka^2=\frac9{14}Ka^2$.

For the static pattern let $x$ be the cosine of the angle between the tensor axis and the field. With $q=\frac12a(3x^2-1)$ and $s=\frac14a^2(1+3x^2)$, equation (\ref{eq:cov}) gives
\begin{equation}
\nu^{(2)}=\tfrac9{16}Ka^2(1-x^2)(1-9x^2).
\end{equation}
This runs from $-Ka^2$ at $x^2=5/9$ to $\frac9{16}Ka^2$ at $x=0$, a width of $\frac{25}{16}Ka^2$. For an axial tensor, spinning thus narrows the full width by a factor $175/72\approx2.43$.

As a numerical model take $I=3/2$, $C_Q=3$~MHz and $\nu_0=100$~MHz. Then $a=3/6=0.5$~MHz, $K=3/100=0.03$~MHz$^{-1}$ and $Ka^2=7.5$~kHz. The static width is $\frac{25}{16}\times7.5=11.72$~kHz, or 117~ppm of $\nu_0$. The spun width is $\frac9{14}\times7.5=4.82$~kHz, or 48~ppm. The mean shift is $-0.3\times7.5=-2.25$~kHz in both cases.

\subsection{Would a higher speed help?}

The manuscript's remedy can be examined without perturbation theory. The four-level Schr\"odinger equation was integrated numerically over one rotor turn, with the Hamiltonian held constant in short steps, and the shift was read from the relative phase of the levels $m=\pm\frac12$. The results, in kHz, are as follows.
\begin{center}
\begin{tabular}{lccc}
$\nu_r$ & $\beta=0$ & $\beta=49.1^\circ$ & $\beta=90^\circ$\\
50 kHz & $-5.624$ & $-0.803$ & $-3.517$\\
100 kHz & $-5.624$ & $-0.803$ & $-3.520$\\
200 kHz & $-5.624$ & $-0.802$ & $-3.525$\\
Eq.~(\ref{eq:axial}) & $-5.625$ & $-0.804$ & $-3.516$
\end{tabular}
\end{center}
The first two orientations are the edges of the spun pattern. Their separation stays at 4.82~kHz while the speed is raised fourfold, although even the lowest speed exceeds the static width four times. The remaining width is not a symptom of slow spinning.

The orientation $\beta=90^\circ$ lies inside the pattern and does not set its width. Its shift drifts slightly with speed: at 200~kHz it differs from Eq.~(\ref{eq:axial}) by 9~Hz, about 0.3\% of the shift at that orientation. Corrections of this order are expected. Rotation gives $A_1$ and $A_2$ components oscillating at multiples of $\nu_r$, which changes the energy denominators by relative amounts of order $\nu_r/\nu_0$, here 0.2\%. At $\beta=0$ the axial tensor is unchanged by the rotation, and no drift can arise.

\section{Anisotropic susceptibility}

\subsection{Two factors of the field direction}

It would be equally wrong to infer that every product of two second-rank tensors leaves a rank-4 width. Consider a nucleus near a spherical crystallite of radius $R$ and SI volume susceptibility $\boldsymbol\chi$, with $|\chi|\ll1$. To first order in $\boldsymbol\chi$ its magnetization is $\boldsymbol\chi\cdot\mathbf n\,B_0/\mu_0$. Outside, a uniformly magnetized sphere acts as a point dipole, with moment equal to magnetization times $4\pi R^3/3$. At distance $r$ from its centre, in direction $\hat{\mathbf r}$, the added field is
\begin{equation}
\frac{\mathbf B}{B_0}=\mathsf D\cdot\boldsymbol\chi\cdot\mathbf n,\qquad
\mathsf D=\frac{R^3}{3r^3}\left(3\hat{\mathbf r}\hat{\mathbf r}-\mathsf 1\right).
\end{equation}
A small transverse field changes the field magnitude only in second order. The relative shift is therefore the component along $\mathbf n$,
\begin{equation}
\delta(\mathbf n)=\mathbf n\cdot\mathsf D\cdot\boldsymbol\chi\cdot\mathbf n .
\end{equation}
This is quadratic in $\mathbf n$, so it has ranks 0 and 2 and no rank 4. Magic-angle spinning leaves
\begin{equation}
\delta_{\rm MAS}=\tfrac13\operatorname{Tr}(\mathsf D\boldsymbol\chi).
\label{eq:chi}
\end{equation}
For isotropic $\boldsymbol\chi$ this vanishes because $\mathsf D$ is traceless, and there the manuscript is right. For anisotropic $\boldsymbol\chi$ it does not vanish in general.

\subsection{How a rank-0 shift broadens a line}

The shift (\ref{eq:chi}) does not depend on the orientation of the sample in the rotor. It does depend on how the neighbour's crystal axes lie relative to the line joining it to the nucleus. Let the neighbour have symmetry axis $\hat{\mathbf c}$ and
\begin{equation}
\boldsymbol\chi=\chi_{\rm iso}\mathsf 1+\Delta\chi\left(\hat{\mathbf c}\hat{\mathbf c}-\tfrac13\mathsf 1\right).
\end{equation}
Place the nucleus at the centre of an equal, touching sphere, so that $r=2R$ and $\mathsf D=(3\hat{\mathbf r}\hat{\mathbf r}-\mathsf 1)/24$. With $\cos\Theta=\hat{\mathbf c}\cdot\hat{\mathbf r}$,
\begin{equation}
\delta_{\rm MAS}=\frac{\Delta\chi}{3}\,\hat{\mathbf c}\cdot\mathsf D\cdot\hat{\mathbf c}
=\frac{\Delta\chi}{36}P_2(\cos\Theta).
\end{equation}
This $P_2$ refers to an angle fixed within the powder, which spinning cannot average. For random $\hat{\mathbf c}$ the mean of $P_2$ is zero and that of $P_2^2$ is $1/5$. Variances of $N$ independently oriented neighbours add, giving an rms spread
\begin{equation}
\delta_{\rm rms}=\frac{\Delta\chi}{36}\sqrt{\frac N5}.
\end{equation}
The nucleus's own crystallite contributes the same rank-0 shift at the centre of every equal sphere, hence a displacement and no width. More distant crystallites are neglected in this model.

Take $\chi_{\rm iso}=-20$~ppm and $\Delta\chi=12$~ppm. One neighbour gives $12/36=0.33$~ppm at $\Theta=0$ and $-0.17$~ppm at $\Theta=90^\circ$. Twelve touching neighbours give an rms spread of $\frac{12}{36}\sqrt{12/5}=0.52$~ppm.

\subsection{A product that must not be used}

One might multiply two secular factors and write $(\mathbf n\cdot\mathsf D\cdot\mathbf n)(\mathbf n\cdot\boldsymbol\chi\cdot\mathbf n)$. This keeps only the induced moment along the field. The transverse moment also produces a field along $\mathbf n$, through the off-diagonal elements of $\mathsf D$. Both vary in step as the rotor turns, so their product need not average to zero.

For $\Theta=0$ the false product is $\frac1{12}P_2\left(\chi_{\rm iso}+\frac23\Delta\chi P_2\right)$, with $P_2$ taken at the angle between $\mathbf n$ and $\hat{\mathbf c}$. The decomposition of $q^2$ above, with $a=1$, reads $P_2^2=\frac15+\frac27P_2+\frac{18}{35}P_4$. The spun average is therefore $\frac{\Delta\chi}{90}[1-P_4(\cos\beta)]$, where $\beta$ is now the angle between $\hat{\mathbf c}$ and $\mathbf u$. In the example it gives 0, 0.19 and 0.08~ppm at $\beta=0$, $49.1^\circ$ and $90^\circ$, where the correct value is 0.33~ppm each time. The false law has both a spurious rank-4 part and a wrong rank-0 part.

\section{What a residual width can tell}

A width that persists at high speed should be studied as a function of field. Since $K\propto1/\nu_0$, the quadrupolar width falls as $1/\nu_0$ in hertz and as $1/\nu_0^2$ in ppm. In the example, doubling $\nu_0$ to 200~MHz reduces it to 2.41~kHz, or 12~ppm. The susceptibility width, for field-independent $\boldsymbol\chi$, is constant in ppm and grows in hertz. The manuscript's assignment of all residual width to insufficient speed should be withdrawn, and the field dependence used to separate these two mechanisms.

Numbers in the example were calculated in double precision.
